**Impurity correlation factor for vacancy diffusion in a bcc crystal**

The program tests \(f=7Fw_3/(2w_2+7Fw_3)\), where \(w_2\) is the vacancy-impurity exchange rate, \(w_3\) the common rate of the seven dissociative jumps, and \(F\) the direction-weighted escape factor. \(F\) depends on \(w_4/w_0\), the ratio of the association rate to the host jump rate. For \(w_4=w_0\), the program asserts that \(F\) rounds to 0.762 and that a lattice-walk calculation agrees with the Green-function result; the corresponding pure-crystal correlation factor is 0.727. It also asserts agreement between the formula and an explicitly summed series of jump cosines, and between the formula and a separate lattice solution that includes cases with \(w_4\ne w_0\). A numerical derivative confirms the activation energy added by correlation. The example uses rough model values in the regime of bcc barium and gives \(f=0.267\) and \(D=2.24\times10^{-11}\) cm\(^2\)/s at 700 K. The output also shows how shifted saddle energies change \(f\) and gives rough figures for several effects left out of the model. For long jumps the figure is only a ratio of rates, not the resulting change in \(f\) or \(D\).

## Verification by program

```python
"""Correlation factor of an impurity that diffuses by vacancies in a bcc crystal.

Result under test:  f = 7 F w3 / (2 w2 + 7 F w3)
w2: vacancy-impurity exchange rate; w3: rate of each of the seven jumps that
take the vacancy out of the first-neighbour shell; w4: rate of each reverse
jump; w0: rate of all other vacancy jumps.  F depends on w4/w0 only.
For w4 = w0:  F = (1-J)/(7J), where J is the angular average of
sin(x)^2 cos(y)^2 cos(z)^2 / (1 - cos(x) cos(y) cos(z)).
Lattice positions are in units of half the cubic lattice constant, with the
impurity at the origin.  Finite boxes absorb the vacancy at their surface.
"""
import itertools
import numpy as np
import scipy.sparse as sp
from scipy.constants import k as k_joule, e as charge, h as planck

STEPS = np.array(list(itertools.product((-1, 1), repeat=3)))
SMALL, LARGE = 16, 28


def conjugate_gradient(matrix, rhs):
    """Solve a symmetric positive definite sparse system."""
    solution = np.zeros_like(rhs)
    residual = rhs.copy()
    direction = residual.copy()
    norm = residual @ residual
    target = norm * 1e-24
    for _ in range(3000):
        image = matrix @ direction
        step = norm / (direction @ image)
        solution += step * direction
        residual -= step * image
        new_norm = residual @ residual
        if new_norm < target:
            return solution
        direction = residual + (new_norm / norm) * direction
        norm = new_norm
    raise RuntimeError("conjugate gradient did not converge")


def network(half_width, bonds):
    """Vacancy network; bonds maps squared distance 4, 8, 12 to w4/w0."""
    axis = np.arange(-half_width + 1, half_width)
    sites = np.array(np.meshgrid(axis, axis, axis, indexing="ij"))
    sites = sites.reshape(3, -1).T
    parity = sites % 2
    keep = (parity[:, 0] == parity[:, 1]) & (parity[:, 0] == parity[:, 2])
    sites = sites[keep & (sites != 0).any(axis=1)]
    count = len(sites)
    number = np.full((2 * half_width + 1,) * 3, -1)
    number[tuple((sites + half_width).T)] = np.arange(count)
    square = (sites**2).sum(axis=1)
    diagonal = np.zeros(count)
    rows, columns, values = [], [], []
    for step in STEPS:
        target = sites + step
        target_square = (target**2).sum(axis=1)
        weight = np.ones(count)
        for distance, value in bonds.items():
            weight[(square == 3) & (target_square == distance)] = value
            weight[(square == distance) & (target_square == 3)] = value
        weight[target_square == 0] = 0.0
        diagonal += weight
        neighbour = number[tuple((target + half_width).T)]
        inside = (neighbour >= 0) & (weight > 0)
        rows.append(np.flatnonzero(inside))
        columns.append(neighbour[inside])
        values.append(weight[inside])
    links = sp.csr_matrix(
        (np.concatenate(values),
         (np.concatenate(rows), np.concatenate(columns))),
        shape=(count, count))
    return sites, square, diagonal, links


def equal_bonds(ratio):
    return {4: ratio, 8: ratio, 12: ratio}


def return_distribution(half_width, ratio):
    """Where the vacancy re-enters the shell after one dissociative jump."""
    sites, square, diagonal, links = network(half_width, equal_bonds(ratio))
    shell = np.flatnonzero(square == 3)
    outside = np.flatnonzero(square != 3)
    start = shell[0]
    source = links[outside][:, [start]].toarray().ravel()
    source /= source.sum()
    matrix = sp.diags(diagonal[outside]) - links[outside][:, outside]
    occupation = conjugate_gradient(matrix.tocsr(), source)
    arrivals = links[shell][:, outside] @ occupation
    return sites[shell], arrivals


def escape_factor(distribution):
    shell, arrivals = distribution
    return 1 - arrivals @ (shell @ shell[0]) / 3


def cosine_series(distribution, w2, w3):
    """Sum the cosines of successive impurity jumps, term by term."""
    shell, arrivals = distribution
    dots = shell @ shell.T
    by_class = {int(d): p for d, p in zip(dots[0], arrivals)}
    returns = np.array([[by_class[int(d)] for d in row] for row in dots])
    exchange = w2 * np.linalg.inv(
        (w2 + 7 * w3) * np.eye(8) - 7 * w3 * returns)
    # Lexicographic order makes the reversed list the list of opposite sites.
    chain = exchange[::-1]
    state = np.eye(8)[0]
    total = 1.0
    for _ in range(600):
        state = state @ chain
        total += 2 * state @ dots[0] / 3
    return total


def drift_free_factor(half_width, bonds, exchange_weight):
    """Solve for the function that cancels the drift of the impurity.

    exchange_weight is w2 times the shell occupation, in units of w0 times
    the occupation of a distant site.
    """
    sites, square, diagonal, links = network(half_width, bonds)
    shell = np.flatnonzero(square == 3)
    opposite = shell[::-1]
    count = len(sites)
    swap = sp.csr_matrix((np.full(8, exchange_weight), (shell, opposite)),
                         shape=(count, count))
    diagonal[shell] += exchange_weight
    matrix = (sp.diags(diagonal) - links - swap).tocsr()
    x = sites[shell, 0].astype(float)
    rhs = np.zeros(count)
    rhs[shell] = exchange_weight * x
    phi = conjugate_gradient(matrix, rhs)
    return np.mean(x * (x + phi[opposite] - phi[shell]))


def extrapolate(small_value, large_value):
    """Remove the leading inverse-cube effect of the box size."""
    return ((LARGE**3 * large_value - SMALL**3 * small_value)
            / (LARGE**3 - SMALL**3))


def correlation(w2, w3, factor):
    return 7 * factor * w3 / (2 * w2 + 7 * factor * w3)


# Angular average J: series with its leading tail, and direct quadrature.
terms = 200000
n = np.arange(terms)
c = np.concatenate(([1.0], np.cumprod((n + 0.5) / (n + 1))))
series = c[:-1] * c[1:]**2 / (2 * n + 2)
J = series.sum() + terms**-1.5 / (3 * np.pi**1.5)
points = 120
angle = (np.arange(points) + 0.5) * np.pi / (2 * points)
cx = np.cos(angle)[:, None, None]
cy = np.cos(angle)[None, :, None]
cz = np.cos(angle)[None, None, :]
# Terms odd in the cosine product average to zero over the full period.
J_grid = np.mean((1 - cx**2) * cy**2 * cz**2 / (1 - (cx * cy * cz)**2))
assert abs(J - J_grid) < 1e-5
F = (1 - J) / (7 * J)
f_pure = correlation(1, 1, F)
assert round(F, 3) == 0.762

# F from the explicit vacancy walk, for several values of w4/w0.
ratios = (0.25, 0.5, 1.0, 2.0, 4.0)
walks = {q: (return_distribution(SMALL, q), return_distribution(LARGE, q))
         for q in ratios}
F_walk = {q: extrapolate(*(escape_factor(d) for d in walks[q]))
          for q in ratios}
assert abs(F_walk[1.0] - F) < 5e-5

# The full series of cosines against the closed formula.
series_error = 0.0
for w2, w3 in ((1, 1), (0.2, 1), (8, 1), (3, 0.7)):
    summed = extrapolate(*(cosine_series(d, w2, w3) for d in walks[1.0]))
    series_error = max(series_error, abs(summed - correlation(w2, w3, F)))
assert series_error < 5e-5

# The drift-free construction, also with w4 different from w0.
drift_error = 0.0
for q in (0.5, 1.0, 2.0):
    F_box = escape_factor(walks[q][0])
    for w2, w3 in ((1, 1), (6, 0.5)):
        solved = drift_free_factor(SMALL, equal_bonds(q), w2 * q / w3)
        drift_error = max(drift_error,
                          abs(solved - correlation(w2, w3, F_box)))
assert drift_error < 1e-8

# Worked example: rough model values in the regime of bcc barium.
a_nm, attempt = 0.50, 2.0e12
E0, E2, binding, formation = 0.40, 0.34, 0.06, 0.80
E3 = E0 + binding
melting = 1000.0
kB = k_joule / charge


def example(temperature):
    beta = 1 / (kB * temperature)
    w0, w2, w3 = (attempt * np.exp(-beta * E) for E in (E0, E2, E3))
    f = correlation(w2, w3, F)
    probability = np.exp(-beta * (formation - binding))
    neighbours = STEPS * a_nm * 1e-7 / 2
    uncorrelated = probability * w2 * (neighbours**2).sum() / 6
    assert np.isclose(uncorrelated, (a_nm * 1e-7)**2 * probability * w2)
    return w0, w2, w3, f, probability, uncorrelated * f


T = 700.0
kT = kB * T
w0, w2, w3, f, probability, D = example(T)
mean_cosine = -w2 / (w2 + 7 * F * w3)
beta_step = 1e-4 / kT
log_f = [np.log(example(1 / (kB * (1 / kT + s * beta_step)))[3])
         for s in (-1, 1)]
slope = -(log_f[1] - log_f[0]) / (2 * beta_step)
extra_energy = (1 - f) * (E3 - E2)
assert abs(slope - extra_energy) < 1e-6

# Sensitivity to effects left out of the example.
shift = 0.03
boost = np.exp(shift / kT)
weight = np.exp(binding / kT) * w2 / w0


def shifted(bonds):
    return extrapolate(*(drift_free_factor(L, bonds, weight)
                         for L in (SMALL, LARGE)))


assert abs(shifted(equal_bonds(1.0)) - f) < 5e-5
f_all_low = shifted(equal_bonds(boost))
f_all_high = shifted(equal_bonds(1 / boost))
f_second_low = shifted({4: boost, 8: 1.0, 12: 1.0})
entropy, long_excess = 2.0, 0.20
tunnelling = (planck * attempt / (k_joule * T))**2 / 24
second_vacancy = 8 * np.exp(-formation / kT)

print("PURE CRYSTAL AND GENERAL F (dimensionless)")
for index in range(4):
    print(f"series term n={index} of J: {series[index]:.7f}")
print(f"J from series: {J:.7f}")
print(f"J from quadrature: {J_grid:.7f}")
print(f"7F at w4=w0: {7 * F:.5f}")
print(f"F at w4=w0: {F:.5f}")
print(f"f of pure crystal: {f_pure:.5f}")
for q in ratios:
    print(f"F from vacancy walk, w4/w0={q:g}: {F_walk[q]:.4f}")
print(f"largest error, cosine series against formula: {series_error:.1e}")
print(f"largest error, drift-free route: {drift_error:.1e}")
print("EXAMPLE: rough model values in the regime of bcc barium")
print(f"lattice constant: {a_nm:.2f} nm")
print(f"attempt frequency: {attempt / 1e12:.1f} THz")
print(f"host migration barrier: {E0:.2f} eV")
print(f"exchange barrier E2: {E2:.2f} eV")
print(f"vacancy-impurity binding: {binding:.2f} eV")
print(f"dissociation barrier E3: {E3:.2f} eV")
print(f"vacancy formation energy: {formation:.2f} eV")
print(f"temperature: {T:.0f} K; kT: {kT:.5f} eV")
print(f"w0=w4: {w0:.3e} 1/s")
print(f"w2: {w2:.3e} 1/s")
print(f"w3: {w3:.3e} 1/s")
print(f"w2/w3: {w2 / w3:.3f}")
print(f"mean cosine of successive jumps: {mean_cosine:.4f}")
print(f"vacancy probability per neighbour site: {probability:.3e}")
print(f"correlation factor f: {f:.4f}")
print(f"activation energy added by correlation: {extra_energy:.4f} eV")
print(f"same from numerical derivative: {slope:.4f} eV")
for temperature in (500.0, 700.0, 900.0):
    values = example(temperature)
    print(f"{temperature:.0f} K: f={values[3]:.4f}, D={values[5]:.3e} cm2/s")
print("NEGLECTED EFFECTS at the example temperature")
print(f"assumed saddle shift: {shift:.2f} eV; rate factor: {boost:.3f}")
print(f"f, all seven saddles lower: {f_all_low:.4f}")
print(f"f, all seven saddles higher: {f_all_high:.4f}")
print(f"f, only second-neighbour saddles lower: {f_second_low:.4f}")
print(f"D factor for formation entropy {entropy:.0f} kB: {np.exp(entropy):.2f}")
print(f"long-jump rate ratio, {long_excess:.2f} eV higher barrier: "
      f"{np.exp(-long_excess / kT):.4f}")
print(f"leading tunnelling correction to a rate: {tunnelling:.1e}")
print(f"chance of a vacancy on 8 distant host sites: {second_vacancy:.1e}")
print(f"T over rough melting point {melting:.0f} K: {T / melting:.2f}")
print("done: every assertion held")
```

Output:

```
PURE CRYSTAL AND GENERAL F (dimensionless)
series term n=0 of J: 0.1250000
series term n=1 of J: 0.0175781
series term n=2 of J: 0.0061035
series term n=3 of J: 0.0029206
J from series: 0.1579474
J from quadrature: 0.1579474
7F at w4=w0: 5.33122
F at w4=w0: 0.76160
f of pure crystal: 0.72719
F from vacancy walk, w4/w0=0.25: 0.9063
F from vacancy walk, w4/w0=0.5: 0.8433
F from vacancy walk, w4/w0=1: 0.7616
F from vacancy walk, w4/w0=2: 0.6724
F from vacancy walk, w4/w0=4: 0.5908
largest error, cosine series against formula: 2.6e-07
largest error, drift-free route: 1.2e-14
EXAMPLE: rough model values in the regime of bcc barium
lattice constant: 0.50 nm
attempt frequency: 2.0 THz
host migration barrier: 0.40 eV
exchange barrier E2: 0.34 eV
vacancy-impurity binding: 0.06 eV
dissociation barrier E3: 0.46 eV
vacancy formation energy: 0.80 eV
temperature: 700 K; kT: 0.06032 eV
w0=w4: 2.637e+09 1/s
w2: 7.131e+09 1/s
w3: 9.754e+08 1/s
w2/w3: 7.311
mean cosine of successive jumps: -0.5783
vacancy probability per neighbour site: 4.701e-06
correlation factor f: 0.2672
activation energy added by correlation: 0.0879 eV
same from numerical derivative: 0.0879 eV
500 K: f=0.1413, D=9.186e-15 cm2/s
700 K: f=0.2672, D=2.239e-11 cm2/s
900 K: f=0.3620, D=1.621e-09 cm2/s
NEGLECTED EFFECTS at the example temperature
assumed saddle shift: 0.03 eV; rate factor: 1.644
f, all seven saddles lower: 0.3545
f, all seven saddles higher: 0.1931
f, only second-neighbour saddles lower: 0.3136
D factor for formation entropy 2 kB: 7.39
long-jump rate ratio, 0.20 eV higher barrier: 0.0363
leading tunnelling correction to a rate: 7.8e-04
chance of a vacancy on 8 distant host sites: 1.4e-05
T over rough melting point 1000 K: 0.70
done: every assertion held
```
